# Why Near-Field Heat Flux Can Exceed the Blackbody Limit: a program that tests the result

```python
"""
Near-field radiative heat flux between two half-spaces across a vacuum gap.
Result under test:
  q = int dw/(2 pi) [Theta(Th)-Theta(Tc)] sum_pol int d^2k/(2 pi)^2 T(w,k),
with 0 <= T <= 1 in every channel. Planck's limit is T = 1 for k < w/c only.
Channels with k > w/c (evanescent in the gap) can lift q above that limit.
Symbols: eps = permittivity, k0 = w/c, k = wavevector along the surface,
kz = normal wavevector in the gap (i*kappa if evanescent), r = reflection
amplitude, gap = distance, s and p = polarizations. Time factor exp(-i w t).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import spence

e, hbar, c, kB = const.e, const.hbar, const.c, const.k
T_HOT, T_COLD = 400.0, 300.0
# rough typical values for cubic silicon carbide, energies in eV
EPS_INF, E_TO, E_LO, DAMPING = 6.7, 0.098, 0.120, 0.0006


def lattice_eps(E, shift=0.0, damping=DAMPING):
    to, lo = E_TO + shift, E_LO + shift
    return EPS_INF * (1 + (lo**2 - to**2) / (to**2 - E**2 - 1j * damping * E))


def reflections(eps, k_squared, k0, kz):
    k_in = np.sqrt(eps * k0**2 - k_squared + 0j)
    return ((kz - k_in) / (kz + k_in),
            (eps * kz - k_in) / (eps * kz + k_in))


def transmissivity(r1, r2, kz, gap, propagating):
    round_trip = np.exp(2j * kz * gap)
    denominator = np.abs(1 - r1 * r2 * round_trip)**2
    if propagating:
        return (1 - np.abs(r1)**2) * (1 - np.abs(r2)**2) / denominator
    return 4 * r1.imag * r2.imag * round_trip.real / denominator


def channels(E, gap, eps1, eps2, n_kappa=800, n_u=300, kappa_floor=0.0):
    """Open channels per area (1/m^2) at each energy: arrays [s, p] for the
    propagating and evanescent parts, and the extreme transmissivities."""
    k0 = (E * e / (hbar * c))[:, None]
    e1, e2 = eps1(E)[:, None], eps2(E)[:, None]
    x, w = np.polynomial.legendre.leggauss(n_u)
    u, w = (x + 1) / 2, w / 2
    low, high = [], []
    kz = k0 * u
    ra = reflections(e1, k0**2 - kz**2, k0, kz)
    rb = reflections(e2, k0**2 - kz**2, k0, kz)
    prop = []
    for a, b in zip(ra, rb):
        t = transmissivity(a, b, kz, gap, True)
        prop.append((k0**2 * w * u * t).sum(axis=1) / (2 * np.pi))
        low.append(t.min())
        high.append(t.max())
    kappa_min = 1e-3 * k0
    log_range = np.log(20 / gap / kappa_min)
    kappa = kappa_min * np.exp(log_range * (np.arange(n_kappa) + 0.5) / n_kappa)
    ra = reflections(e1, k0**2 + kappa**2, k0, 1j * kappa)
    rb = reflections(e2, k0**2 + kappa**2, k0, 1j * kappa)
    evan = []
    for a, b in zip(ra, rb):
        t = transmissivity(a, b, 1j * kappa, gap, False)
        part = kappa**2 * t * log_range / n_kappa * (kappa > kappa_floor)
        evan.append(part.sum(axis=1) / (2 * np.pi))
        low.append(t.min())
        high.append(t.max())
    return np.array(prop), np.array(evan), min(low), max(high)


def energy_grid(refine=1.0):
    panels = [(0.002, 0.090, 60), (0.090, 0.097, 40), (0.097, 0.100, 60),
              (0.100, 0.114, 100), (0.114, 0.121, 120), (0.121, 0.140, 50),
              (0.140, 0.700, 90)]
    nodes, weights = [], []
    for a, b, n in panels:
        x, w = np.polynomial.legendre.leggauss(int(n * refine))
        nodes.append(a + (b - a) * (x + 1) / 2)
        weights.append(w * (b - a) / 2)
    return np.concatenate(nodes), np.concatenate(weights)


def mean_energy(E, T):
    return E * e / np.expm1(E * e / (kB * T))


def flux_weights(E, w):
    """Weights that turn channels per m^2 into net flux in W/cm^2."""
    difference = mean_energy(E, T_HOT) - mean_energy(E, T_COLD)
    return 1e-4 * w * e / hbar / (2 * np.pi) * difference


def source_sum(eps1, eps2, k, gap, polarization):
    """Transmissivity from the definition, k0 = 1: finite-element Green
    function, summed over dissipating cells in both bodies."""
    depth = 12 * np.linspace(0, 1, 401)**2
    z = np.concatenate([-depth[::-1], np.linspace(0, gap, 61)[1:],
                        gap + depth[1:]])
    h, middle = np.diff(z), (z[1:] + z[:-1]) / 2
    eps = np.where(middle < 0, eps1, np.where(middle > gap, eps2, 1 + 0j))
    if polarization == "s":
        a, b = np.ones_like(eps), k**2 - eps
    else:
        a, b = 1 / eps, k**2 / eps - 1

    def assemble(stiff, mass):
        i = np.arange(len(h))
        m = np.zeros((len(z), len(z)), complex)
        m[i, i] += stiff / h + mass * h / 3
        m[i + 1, i + 1] += stiff / h + mass * h / 3
        m[i, i + 1] += -stiff / h + mass * h / 6
        m[i + 1, i] += -stiff / h + mass * h / 6
        return m[1:-1, 1:-1]

    green = np.linalg.inv(assemble(a, b))
    first, second = middle < 0, middle > gap
    loss1 = -assemble(a * first, b * first).imag
    loss2 = -assemble(a * second, b * second).imag
    return 4 * np.sum((loss1 @ green @ loss2) * green.conj()).real


# --- channel formula against the explicit sum over thermal sources
print("CHANNEL FORMULA against sum over sources (k0 = 1, gap 0.4)")
eps_a, eps_b, test_gap = -3 + 0.8j, 2 + 1.5j, 0.4
worst = 0.0
for k in (0.6, 1.3, 2.5):
    propagating = k < 1
    kz = np.sqrt(1 - k**2 + 0j)
    pair_a = reflections(eps_a, k**2, 1.0, kz)
    pair_b = reflections(eps_b, k**2, 1.0, kz)
    for index, name in enumerate("sp"):
        formula = transmissivity(pair_a[index], pair_b[index], kz,
                                 test_gap, propagating)
        direct = source_sum(eps_a, eps_b, k, test_gap, name)
        worst = max(worst, abs(direct / formula - 1))
        print(f"k={k} {name}: formula {formula:.5f}, sources {direct:.5f}")
# tolerance: second-order error of the finite-element mesh
assert worst < 5e-3

# --- identities that keep each channel at or below one
a1, a2, b1, b2 = sp.symbols("a1 a2 b1 b2", real=True)
A, B = a1 + sp.I * a2, b1 + sp.I * b2


def square(value):
    return sp.expand(value * sp.conjugate(value))


evanescent_rest = square(1 - A * B) - 4 * a2 * b2 - square(1 - A * sp.conjugate(B))
propagating_rest = (square(1 - A * B) - (1 - square(A)) * (1 - square(B))
                    - square(sp.conjugate(A) - B))
assert sp.expand(evanescent_rest) == 0
assert sp.expand(propagating_rest) == 0

# --- flux of two opposite evanescent waves; a single one carries none
z, kap = sp.symbols("z kappa", real=True)
field = A * sp.exp(-kap * z) + B * sp.exp(kap * z)
field_conj = (a1 - sp.I * a2) * sp.exp(-kap * z) + (b1 - sp.I * b2) * sp.exp(kap * z)
product = sp.expand(field_conj * sp.diff(field, z))
product_conj = sp.expand(field * sp.diff(field_conj, z))
normal_flux = sp.simplify(sp.expand((product - product_conj) / (2 * sp.I)))
assert sp.simplify(normal_flux - 2 * kap * (a1 * b2 - a2 * b1)) == 0
assert sp.simplify(normal_flux.subs({b1: 0, b2: 0})) == 0

# --- Planck's limit from the channel count
E, wE = energy_grid()
to_flux = flux_weights(E, wE)
planck_channels = (E * e / (hbar * c))**2 / (2 * np.pi)
blackbody = const.sigma * (T_HOT**4 - T_COLD**4) * 1e-4
counted = np.sum(to_flux * planck_channels)
assert abs(counted / blackbody - 1) < 1e-4

# --- lossless media of index 2 almost in contact: n^2 times the channels
one_E = np.array([0.1])
index = 2.0
glass = lambda x: np.full(x.shape, index**2 + 0j)
gp, ge, _, _ = channels(one_E, 1e-9, glass, glass, n_kappa=8000)
k0_one = one_E[0] * e / (hbar * c)
contact_ratio = (gp.sum() + ge.sum()) / (k0_one**2 / (2 * np.pi))
# tolerance: sharp cut-off at k = n k0 falls between grid points
assert abs(contact_ratio / index**2 - 1) < 0.01


# --- small-gap channel count in closed form (equal bodies, p waves)
def small_gap_channels(energy, gap):
    eps = lattice_eps(energy)
    r = (eps - 1) / (eps + 1)
    dilog = spence(1 - r**2)
    return r.imag * dilog.imag / (4 * np.pi * gap**2 * r.real)


test_E = np.array([0.105, 0.112, 0.1174])
_, near, _, _ = channels(test_E, 1e-9, lattice_eps, lattice_eps, n_kappa=4000)
dilog_error = np.max(np.abs(near[1] / small_gap_channels(test_E, 1e-9) - 1))
# tolerance: the numerical side keeps retardation, the closed form drops it
assert dilog_error < 5e-3

print("INPUTS (rough values for cubic SiC)")
print(f"hot {T_HOT:.0f} K, cold {T_COLD:.0f} K")
print(f"eps_inf {EPS_INF}, TO {E_TO*1e3:.0f} meV, LO {E_LO*1e3:.0f} meV, "
      f"damping {DAMPING*1e3:.1f} meV")
print("CHECKS")
print(f"blackbody net flux: {blackbody:.5f} W/cm2")
print(f"same from channel count: {counted:.5f} W/cm2")
print(f"channels at contact, index {index:.0f}: {contact_ratio:.3f} x Planck")
print(f"largest error of dilogarithm count at 1 nm: {dilog_error:.1e}")

# --- flux against gap
print("FLUX in W/cm2: propagating, evanescent, total, total/blackbody")
totals = {}
lowest, highest = 0.0, 0.0
for nm in (10, 30, 100, 1000, 10000):
    prop, evan, t_min, t_max = channels(E, nm * 1e-9, lattice_eps, lattice_eps)
    q_prop = np.sum(to_flux * prop.sum(axis=0))
    q_evan = np.sum(to_flux * evan.sum(axis=0))
    totals[nm] = q_prop + q_evan
    lowest, highest = min(lowest, t_min), max(highest, t_max)
    assert 0 < q_prop < blackbody
    print(f"gap {nm} nm: {q_prop:.4f}, {q_evan:.4f}, {totals[nm]:.4f}, "
          f"{totals[nm]/blackbody:.3f}")
    if nm == 10:
        spectrum = to_flux * (prop.sum(axis=0) + evan.sum(axis=0))
        evan_p_flux = np.sum(to_flux * evan[1])
# tolerance: rounding where the denominator is small
assert lowest > -1e-9 and highest < 1 + 1e-9
assert totals[10] > 10 * blackbody
print(f"largest transmissivity of any channel: {highest:.6f}")

# --- finer grids in energy and wavevector must give the same flux
E_fine, w_fine = energy_grid(1.5)
for nm in (10, 10000):
    fp, fe, _, _ = channels(E_fine, nm * 1e-9, lattice_eps, lattice_eps,
                            n_kappa=1200, n_u=450)
    fine = np.sum(flux_weights(E_fine, w_fine) * (fp.sum(axis=0) + fe.sum(axis=0)))
    # tolerance: sharp total-reflection edges and cavity lines on a finite grid
    assert abs(fine / totals[nm] - 1) < 0.01

# --- what makes the 10 nm flux large
q10 = totals[10]
closed_flux = np.sum(to_flux * small_gap_channels(E, 10e-9))
# tolerance: closed form omits retardation and frustrated total reflection
assert abs(closed_flux / evan_p_flux - 1) < 0.10
E_surface = np.sqrt((EPS_INF * E_LO**2 + E_TO**2) / (EPS_INF + 1))
rp, re_, _, _ = channels(np.array([E_surface]), 10e-9, lattice_eps,
                         lattice_eps, n_kappa=4000)
k0_surface = E_surface * e / (hbar * c)
channel_ratio = (rp.sum() + re_.sum()) / (k0_surface**2 / (2 * np.pi))
band = (E > 0.114) & (E < 0.121)
print("AT 10 nm")
print(f"evanescent p flux: {evan_p_flux:.3f} W/cm2")
print(f"closed small-gap form: {closed_flux:.3f} W/cm2")
print(f"surface resonance: {E_surface*1e3:.2f} meV")
print(f"open channels there: {channel_ratio:.0f} x Planck")
print(f"flux share from 114 to 121 meV: {100*spectrum[band].sum()/q10:.1f} %")
entropy_rate = q10 * (1 / T_COLD - 1 / T_HOT)
assert np.all(spectrum > 0) and entropy_rate > 0
print(f"entropy production: {entropy_rate*1e3:.3f} mW/(K cm2)")

# --- the hot body alone: vacuum in place of the second body
vacuum = lambda x: np.ones(x.shape, complex)
lone_prop, lone_evan, _, _ = channels(E, 1e-6, lattice_eps, vacuum)
hot_weights = 1e-4 * wE * e / hbar / (2 * np.pi) * mean_energy(E, T_HOT)
lone = np.sum(hot_weights * lone_prop.sum(axis=0))
lone_evanescent = np.sum(hot_weights * lone_evan.sum(axis=0))
hot_black = const.sigma * T_HOT**4 * 1e-4
assert lone < hot_black and abs(lone_evanescent) < 1e-10 * hot_black
print("HOT BODY ALONE")
print(f"emission {lone:.4f} W/cm2, blackbody {hot_black:.4f} W/cm2, "
      f"emissivity {lone/hot_black:.3f}")

# --- sizes of neglected effects at 10 nm
print("NEGLECTED EFFECTS at 10 nm (rough inputs)")
molecule = 28.0 * const.atomic_mass
impacts_per_pascal = 1 / np.sqrt(2 * np.pi * molecule * kB * T_COLD)
# each diatomic molecule carries 2 kT (motion) + 1 kT (rotation)
gas_per_torr = 3 * kB * (T_HOT - T_COLD) * impacts_per_pascal * const.torr * 1e-4
print(f"nitrogen at 760 Torr: {760*gas_per_torr:.0f} W/cm2")
print(f"nitrogen pressure for 1 % of flux: {0.01*q10/gas_per_torr:.2e} Torr")
SHIFT, HOT_DAMPING = -0.00025, 0.0008
warm_eps = lambda x: lattice_eps(x, SHIFT, HOT_DAMPING)
wp, we, _, _ = channels(E, 10e-9, warm_eps, lattice_eps)
warm = np.sum(to_flux * (wp.sum(axis=0) + we.sum(axis=0)))
print(f"hot phonons shifted {SHIFT*1e3:.2f} meV, damping {HOT_DAMPING*1e3:.1f} meV: "
      f"{warm:.3f} W/cm2 ({100*(warm/q10-1):+.1f} %)")
THICKNESS, CONDUCTIVITY = 0.5e-3, 300.0
drop = q10 * 1e4 * THICKNESS / CONDUCTIVITY
print(f"drop in {THICKNESS*1e3:.1f} mm substrate, {CONDUCTIVITY:.0f} W/(m K): "
      f"{drop:.2f} K")
uneven = []
for nm in (9, 11):
    up, ue, _, _ = channels(E, nm * 1e-9, lattice_eps, lattice_eps)
    uneven.append(np.sum(to_flux * (up.sum(axis=0) + ue.sum(axis=0))))
print(f"half area at 9 nm, half at 11 nm: {100*(np.mean(uneven)/q10-1):+.1f} %")
LATTICE = 0.44e-9
limit = 0.1 * np.pi / LATTICE
_, beyond, _, _ = channels(E, 10e-9, lattice_eps, lattice_eps, kappa_floor=limit)
share = np.sum(to_flux * beyond.sum(axis=0)) / q10
print(f"flux share beyond k = {limit*1e-9:.2f} /nm (0.1 pi/a, "
      f"a = {LATTICE*1e9:.2f} nm): {100*share:.1e} %")

print("no test failed")
```

It prints:

```
CHANNEL FORMULA against sum over sources (k0 = 1, gap 0.4)
k=0.6 s: formula 0.10141, sources 0.10141
k=0.6 p: formula 0.17318, sources 0.17317
k=1.3 s: formula 0.03422, sources 0.03422
k=1.3 p: formula 0.51357, sources 0.51356
k=2.5 s: formula 0.00115, sources 0.00115
k=2.5 p: formula 0.15513, sources 0.15513
INPUTS (rough values for cubic SiC)
hot 400 K, cold 300 K
eps_inf 6.7, TO 98 meV, LO 120 meV, damping 0.6 meV
CHECKS
blackbody net flux: 0.09923 W/cm2
same from channel count: 0.09923 W/cm2
channels at contact, index 2: 4.004 x Planck
largest error of dilogarithm count at 1 nm: 1.5e-04
FLUX in W/cm2: propagating, evanescent, total, total/blackbody
gap 10 nm: 0.0854, 135.0253, 135.1107, 1361.570
gap 30 nm: 0.0853, 15.6049, 15.6902, 158.117
gap 100 nm: 0.0847, 1.8946, 1.9793, 19.946
gap 1000 nm: 0.0640, 0.1538, 0.2178, 2.195
gap 10000 nm: 0.0559, 0.0029, 0.0588, 0.592
largest transmissivity of any channel: 1.000000
AT 10 nm
evanescent p flux: 134.580 W/cm2
closed small-gap form: 134.262 W/cm2
surface resonance: 117.38 meV
open channels there: 154593 x Planck
flux share from 114 to 121 meV: 95.5 %
entropy production: 112.592 mW/(K cm2)
HOT BODY ALONE
emission 0.0936 W/cm2, blackbody 0.1452 W/cm2, emissivity 0.645
NEGLECTED EFFECTS at 10 nm (rough inputs)
nitrogen at 760 Torr: 1206 W/cm2
nitrogen pressure for 1 % of flux: 8.51e-01 Torr
hot phonons shifted -0.25 meV, damping 0.8 meV: 134.923 W/cm2 (-0.1 %)
drop in 0.5 mm substrate, 300 W/(m K): 2.25 K
half area at 9 nm, half at 11 nm: +3.0 %
flux share beyond k = 0.71 /nm (0.1 pi/a, a = 0.44 nm): 1.4e-02 %
no test failed
```
